# Back-to-Back Schottky Contacts and the Straight Line Near Zero Bias: a numerical check

```python
"""
Result under test: two identical ideal Schottky contacts back to back carry
    J = Js * tanh(V / (2*kT/e)),
which is linear near V = 0 although each contact rectifies.
Symbols: J current density (A/cm2), Js saturation current density,
V total voltage (V), kt thermal voltage kT/e (V), U forward voltage of
one contact, r series resistance times area (ohm cm2).
A drift-diffusion-emission model with image force then sizes the error
made by taking Js as constant. Lengths in that model are in nm, energies
in eV, densities in cm^-3, velocities in cm/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp, trapezoid
from scipy.optimize import brentq

# ---- inputs: film values roughly as in amorphous In-Ga-Zn-O; ----
# ---- js stands for a low, leaky barrier (about 0.53 eV) ----
temperature = 300.0       # K
js = 1.0e-3               # A/cm2
area = 1.0e-4             # cm2
film = 1000.0             # nm
donors = 1.0e16           # cm^-3
mobility = 10.0           # cm2/Vs
mass_ratio = 0.34
eps_static, eps_optical = 10.0, 4.0

q = const.e
mass = mass_ratio * const.m_e
kt = const.k * temperature / q


# ---- circuit solved from the diode law and Kirchhoff's rules ----
def diode(u, sat):
    return sat * np.expm1(min(u / kt, 600.0))


def circuit(v, sat1=js, sat2=js, r=0.0):
    """Return current density and forward voltage of contact 1."""
    def mismatch(u1):
        j = diode(u1, sat1)
        u2 = v - u1 - j * r
        return j + diode(-u2, sat2)
    u1 = brentq(mismatch, min(0.0, v), max(0.0, v),
                xtol=1e-16, rtol=1e-14, maxiter=1000)
    return diode(u1, sat1), u1


def pair(v):
    return js * np.tanh(v / (2 * kt))


for v in (-0.5, -0.1, -0.01, 0.002, 0.03, 0.1, 0.5):
    j, u1 = circuit(v)
    assert abs(j / pair(v) - 1) < 1e-7
    if v > 0:
        assert abs(u1 - kt * np.log(1 + pair(v) / js)) < 1e-9
        assert u1 < kt * np.log(2)

r0 = 2 * kt / js
v = 1e-4
slope = (circuit(v)[0] - circuit(-v)[0]) / (2 * v)
assert abs(slope * r0 - 1) < 1e-5
v = 0.1 * kt
cubic = (circuit(v)[0] * r0 / v - 1) / 0.1**2
assert abs(cubic + 1 / 12) < 2e-4

# voltage at which the chord conductance has dropped by a given fraction
def straight_range(drop):
    x = brentq(lambda y: np.tanh(y) / y - 1 + drop, 1e-3, 3)
    return 2 * kt * x


v_one, v_ten = straight_range(0.01), straight_range(0.10)
for v, drop in ((v_one, 0.01), (v_ten, 0.10)):
    assert abs(circuit(v)[0] * r0 / v - (1 - drop)) < 1e-7


def fit_deficit(vmax):
    volts = np.linspace(-vmax, vmax, 41)
    return 1 - np.corrcoef(volts, pair(volts))[0, 1]**2


# unequal contacts
js2 = 2 * js
def unequal(v):
    growth = np.exp(v / kt)
    return (growth - 1) / (1 / js + growth / js2)


for v in (-0.2, -0.01, 0.01, 0.2):
    assert abs(circuit(v, js, js2)[0] / unequal(v) - 1) < 1e-7
v = 0.01 * kt
plus, minus = circuit(v, js, js2)[0], circuit(-v, js, js2)[0]
even_part = (plus + minus) / (plus - minus)
assert abs(even_part / (0.01 * (js2 - js) / (2 * (js + js2))) - 1) < 1e-3
asymmetry = unequal(0.01) / -unequal(-0.01)

# series resistor
ratio = 10.0
r_series = ratio * r0
for v in (0.05, 0.3, 0.8):
    j = circuit(v, r=r_series)[0]
    v_formula = j * r_series + 2 * kt * np.arctanh(j / js)
    assert abs(v_formula / v - 1) < 1e-6
fill = brentq(lambda y: (ratio + 1) / (ratio + np.arctanh(y) / y) - 0.99,
              1e-3, 0.999)
v_series = js * fill * r_series + 2 * kt * np.arctanh(fill)
chord = circuit(v_series, r=r_series)[0] / v_series
assert abs(chord * (r0 + r_series) - 0.99) < 1e-6
assert v_series > 10 * v_one


# ---- transport model for a bias-dependent saturation current ----
def band_density(temp):
    return 2e-6 * (2 * np.pi * mass * const.k * temp / const.h**2)**1.5


def emission_velocity(temp):
    return 100 * np.sqrt(const.k * temp / (2 * np.pi * mass))


sigma = np.sqrt(const.k * temperature / mass)
flux = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(100 * sigma * flux / emission_velocity(temperature) - 1) < 1e-8

image = q / (16 * np.pi * eps_optical * const.epsilon_0) * 1e9  # eV nm


def band(phi, u, temp):
    """Band edge above the metal Fermi level, its slope, top, width, bending."""
    th = const.k * temp / q
    bend = phi - th * np.log(band_density(temp) / donors) - u
    width = 1e9 * np.sqrt(2 * eps_static * const.epsilon_0 * bend
                          / (q * donors * 1e6))

    def edge(x):
        return phi - bend * (1 - (1 - x / width)**2) - image / x

    def edge_slope(x):
        return -2 * bend * (1 - x / width) / width + image / x**2
    top = brentq(edge_slope, 0.1, width / 3)
    return edge, edge_slope, top, width, bend


def saturation(phi, u, temp=temperature):
    """Saturation current density and the emission part of the impedance."""
    th = const.k * temp / q
    edge, _, top, width, _ = band(phi, u, temp)
    x = np.linspace(top, width, 4001)
    drift = simpson(np.exp(edge(x) / th), x=x) * 1e-7 / (mobility * th)
    emit = np.exp(edge(top) / th) / emission_velocity(temp)
    return q * band_density(temp) / (emit + drift), emit / (emit + drift)


barrier = brentq(lambda p: np.log(saturation(p, 0.0)[0] / js), 0.40, 0.80,
                 xtol=1e-14)

# direct integration of the transport equation, forward and reverse
for u in (0.015, -0.10):
    edge, edge_slope, top, width, _ = band(barrier, u, temperature)
    j = saturation(barrier, u)[0] * np.expm1(u / kt)
    n_top = band_density(temperature) * np.exp(-edge(top) / kt)
    source = j / (q * mobility * kt * n_top) * 1e-7
    start = 1 + j / (q * emission_velocity(temperature) * n_top)
    sol = solve_ivp(lambda x, n: source - n * edge_slope(x) / kt,
                    (top, width), [start], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    balance = np.exp(-(edge(width) - edge(top)) / kt)
    assert abs(sol.y[0, -1] / balance / np.exp(u / kt) - 1) < 1e-5


def real_pair(v):
    """Two contacts whose saturation current depends on their own bias."""
    def mismatch(u1):
        u2 = v - u1
        return (saturation(barrier, u1)[0] * np.expm1(u1 / kt)
                + saturation(barrier, -u2)[0] * np.expm1(-u2 / kt))
    u1 = brentq(mismatch, 0.0, v, xtol=1e-15, rtol=1e-13)
    return saturation(barrier, u1)[0] * np.expm1(u1 / kt)


assert abs(real_pair(1e-4) * r0 / 1e-4 - 1) < 1e-4
v_low, v_high = 0.010, 0.200
excess_low = real_pair(v_low) / pair(v_low)
excess_high = real_pair(v_high) / pair(v_high)
assert abs(excess_low - 1) < 0.01
assert excess_high > 1


def tunnel_share(u):
    """WKB flow below the barrier top divided by classical flow above it."""
    edge, _, top, width, _ = band(barrier, u, temperature)
    x = np.linspace(0.1, width, 12001)
    depth = np.linspace(0, 8, 161)
    wave = np.sqrt(2 * mass * q) / const.hbar * 1e-9
    action = np.array([trapezoid(np.sqrt(np.maximum(
        edge(x) - edge(top) + d * kt, 0)), x) for d in depth])
    return trapezoid(np.exp(depth - 2 * wave * action), depth)


edge0, _, top0, width0, bend0 = band(barrier, 0.0, temperature)
_, _, _, width_r, bend_r = band(barrier, -v_high, temperature)
assert width0 + width_r < film
lowering = barrier - edge0(top0)
field_r = 2 * bend_r / width_r * 10          # V/nm -> MV/cm
neutral = (film - 2 * width0) * 1e-7 / (q * donors * mobility)
hot = 350.0
js_hot = saturation(barrier, 0.0, hot)[0]
r0_hot = 2 * const.k * hot / q / js_hot
j_low, u_low = circuit(v_low)
j_high, u_high = circuit(v_high)

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal voltage kT/e: {1e3*kt:.3f} mV")
print(f"Saturation current density Js: {1e3*js:.3f} mA/cm2")
print(f"Contact area: {area:.1e} cm2")
print(f"Saturation current Is: {1e6*js*area:.3f} uA")
print(f"Film thickness: {film:.0f} nm")
print(f"Donor density: {donors:.1e} cm^-3")
print(f"Mobility: {mobility:.1f} cm2/Vs")
print(f"Mass / electron mass: {mass_ratio:.2f}")
print(f"Permittivity static, optical: {eps_static:.0f}, {eps_optical:.0f}")
print(f"Zero-bias resistance x area: {r0:.2f} ohm cm2")
print(f"Zero-bias resistance R0: {r0/area/1e3:.1f} kohm")
print(f"Single contact, I(+0.1 V)/|I(-0.1 V)|: "
      f"{diode(0.1, js)/-diode(-0.1, js):.1f}")
print(f"Pair current at 10 mV: {1e6*j_low*area:.5f} uA")
print(f"Straight line at 10 mV: {1e6*v_low/r0*area:.5f} uA")
print(f"Forward contact voltage at 10 mV: {1e3*u_low:.3f} mV")
print(f"Reverse contact voltage at 10 mV: {1e3*(v_low-u_low):.3f} mV")
print(f"Pair current at 200 mV: {1e6*j_high*area:.5f} uA")
print(f"Straight line at 200 mV: {1e6*v_high/r0*area:.5f} uA")
print(f"Forward contact voltage at 200 mV: {1e3*u_high:.3f} mV")
print(f"Forward voltage limit kT ln2/e: {1e3*kt*np.log(2):.3f} mV")
print(f"Voltage for 1% conductance drop: {1e3*v_one:.2f} mV")
print(f"Voltage for 10% conductance drop: {1e3*v_ten:.2f} mV")
print(f"1-R^2 of line fit, +-10 mV: {fit_deficit(0.010):.2e}")
print(f"1-R^2 of line fit, +-50 mV: {fit_deficit(0.050):.2e}")
print(f"Unequal pair, Js2/Js1: {js2/js:.1f}")
print(f"Unequal pair, I(+10 mV)/|I(-10 mV)|: {asymmetry:.4f}")
print(f"Series resistor / R0: {ratio:.0f}")
print(f"Series resistor: {r_series/area/1e6:.3f} Mohm")
print(f"With resistor, voltage for 1% drop: {1e3*v_series:.1f} mV")
print(f"With resistor, I/Is at that voltage: {fill:.3f}")
print(f"Barrier before image lowering: {barrier:.4f} eV")
print(f"Image lowering at zero bias: {1e3*lowering:.1f} meV")
print(f"Band bending at zero bias: {bend0:.4f} eV")
print(f"Depletion width at zero bias: {width0:.1f} nm")
print(f"Depletion width at 200 mV reverse: {width_r:.1f} nm")
print(f"Emission velocity: {emission_velocity(temperature):.3e} cm/s")
print(f"Emission part of flow impedance: {saturation(barrier,0)[1]:.4f}")
print(f"Js(200 mV reverse)/Js(0): {saturation(barrier,-v_high)[0]/js:.4f}")
print(f"Bias-dependent / ideal current, 10 mV: {excess_low:.5f}")
print(f"Bias-dependent / ideal current, 200 mV: {excess_high:.4f}")
print(f"WKB tunnel / over-barrier flow, zero bias: {tunnel_share(0.0):.4f}")
print(f"WKB tunnel / over-barrier flow, 200 mV rev.: "
      f"{tunnel_share(-v_high):.4f}")
print(f"Peak depletion field, 200 mV reverse: {field_r:.4f} MV/cm")
print(f"Neutral film resistance x area: {neutral:.2e} ohm cm2")
print(f"Neutral film resistance / R0: {neutral/r0:.2e}")
print(f"Donor density / band density Nc: "
      f"{donors/band_density(temperature):.2e}")
print(f"Heating at 200 mV: {j_high*v_high:.2e} W/cm2")
print(f"Js at {hot:.0f} K: {1e3*js_hot:.2f} mA/cm2")
print(f"R0 at {hot:.0f} K: {r0_hot/area/1e3:.2f} kohm")
print("OK")
```

Output:

```
Temperature: 300 K
Thermal voltage kT/e: 25.852 mV
Saturation current density Js: 1.000 mA/cm2
Contact area: 1.0e-04 cm2
Saturation current Is: 0.100 uA
Film thickness: 1000 nm
Donor density: 1.0e+16 cm^-3
Mobility: 10.0 cm2/Vs
Mass / electron mass: 0.34
Permittivity static, optical: 10, 4
Zero-bias resistance x area: 51.70 ohm cm2
Zero-bias resistance R0: 517.0 kohm
Single contact, I(+0.1 V)/|I(-0.1 V)|: 47.9
Pair current at 10 mV: 0.01910 uA
Straight line at 10 mV: 0.01934 uA
Forward contact voltage at 10 mV: 4.519 mV
Reverse contact voltage at 10 mV: 5.481 mV
Pair current at 200 mV: 0.09991 uA
Straight line at 200 mV: 0.38682 uA
Forward contact voltage at 200 mV: 17.908 mV
Forward voltage limit kT ln2/e: 17.919 mV
Voltage for 1% conductance drop: 9.01 mV
Voltage for 10% conductance drop: 30.19 mV
1-R^2 of line fit, +-10 mV: 1.15e-05
1-R^2 of line fit, +-50 mV: 4.80e-03
Unequal pair, Js2/Js1: 2.0
Unequal pair, I(+10 mV)/|I(-10 mV)|: 1.1360
Series resistor / R0: 10
Series resistor: 5.170 Mohm
With resistor, voltage for 1% drop: 301.9 mV
With resistor, I/Is at that voltage: 0.525
Barrier before image lowering: 0.5277 eV
Image lowering at zero bias: 36.0 meV
Band bending at zero bias: 0.3672 eV
Depletion width at zero bias: 201.4 nm
Depletion width at 200 mV reverse: 250.4 nm
Emission velocity: 4.613e+06 cm/s
Emission part of flow impedance: 0.0495
Js(200 mV reverse)/Js(0): 1.4467
Bias-dependent / ideal current, 10 mV: 1.00305
Bias-dependent / ideal current, 200 mV: 1.3953
WKB tunnel / over-barrier flow, zero bias: 0.1194
WKB tunnel / over-barrier flow, 200 mV rev.: 0.1439
Peak depletion field, 200 mV reverse: 0.0453 MV/cm
Neutral film resistance x area: 3.73e-03 ohm cm2
Neutral film resistance / R0: 7.21e-05
Donor density / band density Nc: 2.01e-03
Heating at 200 mV: 2.00e-04 W/cm2
Js at 350 K: 18.10 mA/cm2
R0 at 350 K: 33.32 kohm
OK
```
